# Summing Coulomb-like partial-wave series by Yennie–Ravenhall–Wilson reduction: a program that tests the result

```python
# Yennie-Ravenhall-Wilson reduction of F(x) = sum (2l+1) b_l P_l(x), x = cos(theta), f = F/(2ik).
# Under test: (1-x)^m F has coefficients D^m b, (Db)_l = b_l - [(l+1)b_{l+1} + l b_{l-1}]/(2l+1).
# If b ~ lam^s (lam = l+1/2) then D^m b ~ C_m lam^(s-2m), C_m = prod_{j<m} [-(s-2j)^2/2].
# Coulomb: b = G_l(z) = Gamma(l+1+z)/Gamma(l+1-z), z = i eta, s = 2z, and
# D^m b = (-2)^m [z(z-1)..(z-m+1)]^2 G_l(z-m).  Truncation at L = N-1: error ~ N^(1/2-2m)
# (N^(1-2m) at theta = pi), factor per step (m^2+eta^2)/(N sin(theta/2))^2.
# Hartree atomic units; V = -Z/r + beta/(2 r^2), eta = -Z/k.
import numpy as np, sympy as sp
from fractions import Fraction
from mpmath import mp, mpf, mpc
from scipy.constants import physical_constants as pc, alpha
from scipy.special import eval_legendre
mp.dps = 50

def D(b, sign=1):  # sign=+1: factor 1-x; sign=-1: factor 1+x
    return [b[l] - sign*((l+1)*b[l+1] + (l*b[l-1] if l else 0))/(2*l+1) for l in range(len(b)-1)]
def legendre_list(x, n):
    P = [mpf(1), x]
    for l in range(1, n): P.append(((2*l+1)*x*P[l] - l*P[l-1])/(l+1))
    return P
def reduced_sums(bm, x, m):
    P = legendre_list(x, len(bm)); acc = mpc(0); out = []; den = (1-x)**m
    for l, v in enumerate(bm):
        acc += (2*l+1)*v*P[l]; out.append(acc/den)
    return out
def tower(b, mmax):
    t = [b]
    for _ in range(mmax): t.append(D(t[-1]))
    return t
def c(v): return f"{float(v.real):+.9f}{float(v.imag):+.9f}i"

# symbolic: finite-sum identity with boundary term, and expansion of D lam^s
xs, ss, t = sp.symbols('x s t'); bs = list(sp.symbols('b0:7')); Ls = 5; db = D(bs)
Pl = lambda l: sp.legendre(l, xs)
assert sp.expand((1-xs)*sum((2*l+1)*bs[l]*Pl(l) for l in range(Ls+1))
    - sum((2*l+1)*db[l]*Pl(l) for l in range(Ls+1))
    - (Ls+1)*(bs[Ls+1]*Pl(Ls) - bs[Ls]*Pl(Ls+1))) == 0
ex = 1 - ((1+t/2)*(1+t)**ss + (1-t/2)*(1-t)**ss)/2   # D lam^s / lam^s, t = 1/lam
for n in range(7):
    co = sp.diff(ex, t, n).subs(t, 0)/sp.factorial(n)
    pred = 0
    if n > 0 and n % 2 == 0:
        pred = -sp.prod([ss-j for j in range(n-1)])/sp.factorial(n-1)*(ss-n//2+1)/n
    assert sp.expand(co - pred) == 0

Z, E, beta = 14, mpf(72), mpf(1)
k = mp.sqrt(2*E); eta = -Z/k; z = mpc(0, eta); s = 2*z
def S(l, be):
    lam = l + mpf(1)/2; lp = mp.sqrt(lam**2 + be)
    return mp.expj(mp.pi*(lam-lp) + 2*mp.loggamma(lp + mpf(1)/2 + z).imag)
def S_radial(l, be, rho=mpf(40)):  # regular power series matched to asymptotic series
    Lam = l*(l+1) + be; ell = mp.sqrt(Lam + mpf(1)/4) - mpf(1)/2
    a = [mpf(1), eta/(ell+1)]
    for n in range(2, 260): a.append((2*eta*a[-1] - a[-2])/(n*(n+2*ell+1)))
    u = sum(v*rho**n for n, v in enumerate(a))
    du = sum(v*(n+ell+1)*rho**(n-1) for n, v in enumerate(a))
    cf = [mpc(1)]
    for n in range(40): cf.append((n*(n+1) + 2*z*n + z - eta**2 - Lam)*cf[-1]/(mpc(0, 2)*(n+1)))
    g = sum(v*rho**-n for n, v in enumerate(cf)); dg = sum(-n*v*rho**(-n-1) for n, v in enumerate(cf))
    ph = mp.expj(rho - eta*mp.log(2*rho)); up = ph*g; dup = ph*(mpc(0, 1)*(1-eta/rho)*g + dg)
    return (-1)**l*(u*dup.conjugate() - du*up.conjugate())/(u*dup - du*up)
for l in (0, 1, 3):
    for be in (mpf(0), beta): assert abs(S_radial(l, be) - S(l, be)) < 1e-18

M = 4; SC = [S(l, 0) for l in range(1214)]; SB = [S(l, beta) for l in range(1214)]
TC, TB = tower(SC, M), tower(SB, M)
def closed(l, m): return (-2)**m*mp.fprod(z-j for j in range(m))**2*mp.gamma(l+1+z-m)/mp.gamma(l+1-z+m)
for m in range(M+1):
    for l in (0, 1, 2, 5, 40, 1200): assert abs(TC[m][l]/closed(l, m) - 1) < 1e-18
pref = mp.gamma(1+z)/mp.gamma(-z)
F_exact = lambda x: pref*((1-x)/2)**(-1-z)
for m in (1, 2, 3):   # projection of (1-x)^m F on P_l by quadrature, u = (1-x)/2
    for l in (0, 3, 6):
        q = mp.quad(lambda u: pref*2**m*u**(m-1-z)*mp.legendre(l, 1-2*u), [0, 0.5, 1])
        assert abs(q - TC[m][l]) < 1e-12
def windowed(b, x):
    P = legendre_list(x, 420)
    return sum((2*l+1)*b[l]*P[l]*mp.erfc(mpf(l-200)/20)/2 for l in range(420))
x0 = mpf(1)/2; th = mp.acos(x0); sh = mp.sin(th/2)
assert abs(windowed(SC, x0) - F_exact(x0)) < 1e-20 and abs(windowed(SC, mpf(-1)) - F_exact(mpf(-1))) < 1e-20
FC, FB = F_exact(x0), windowed(SB, x0)
Cm = lambda m, p=s: mp.fprod(-(p-2*j)**2/2 for j in range(m))
env = lambda m, N: abs(Cm(m))*mpf(N)**(1-2*m)*mp.sqrt(2/(mp.pi*N*mp.sin(th)))*2*sh/(2*sh**2)**(m+1)
def measured(ps, F, N0): return mp.sqrt(2*sum(abs(F - ps[N-1])**2 for N in range(N0, N0+6))/6)

print(f"Z = {Z}, E = {float(E):.1f} Eh = {float(E)*pc['Hartree energy in eV'][0]:.1f} eV")
print(f"k = {float(k):.4f} 1/a0, eta = {float(eta):.6f}, v/c = {float(k)*alpha:.4f}")
print(f"theta = {float(mp.degrees(th)):.1f} deg, sigma_0 = {float(mp.loggamma(1+z).imag):.6f} rad")
print("F exact =", c(FC))
L = 40; prev = None
for m in range(M+1):
    pC, pB, pP = reduced_sums(TC[m], x0, m), reduced_sums(TB[m], x0, m), reduced_sums(TC[m], mpf(-1), m)
    sl = []
    for ps, F in ((pC, FC), (pB, FB)):
        e1, e2 = measured(ps, F, 600), measured(ps, F, 1200)
        sl.append(mp.log(e2/e1)/mp.log(mpf(1202.5)/602.5))
        assert abs(sl[-1] - (0.5-2*m)) < 0.02 and abs(e2/env(m, 1202.5) - 1) < 0.01
    eC = measured(pC, FC, 1200)
    if prev is not None: assert abs(eC/prev/(((m-1)**2 + eta**2)/(1202.5*sh)**2) - 1) < 0.01
    prev = eC
    eP = [abs(F_exact(mpf(-1)) - pP[N-1]) for N in (600, 1200)]; slP = mp.log(eP[1]/eP[0])/mp.log(2)
    assert abs(slP - (1-2*m)) < 0.01 and abs(eP[1]/(abs(Cm(m))*mpf(1200)**(1-2*m)/2**m) - 1) < 2e-3
    lam = mpf(1200.5); one = mpc(0, -1)*mp.pi*beta/2*Cm(m, s-1)/Cm(m)/lam
    assert abs(TB[m][1200]*lam**(2*m-s)/Cm(m) - 1 - one) < 0.05*abs(one)
    print(f"m={m}: |C_m| = {float(abs(Cm(m))):.6g}, |b_0| = {float(abs(TC[m][0])):.6g}, |b_40| = {float(abs(TC[m][L])):.4e}")
    print(f"  F(L=40) = {c(pC[L])}, error {float(abs(FC-pC[L])):.3e}, envelope {float(env(m, L+1)):.3e}")
    print(f"  step factor to m+1 at N=41: {float((m*m+eta**2)/((L+1)*sh)**2):.4e}")
    print(f"  slopes: 60deg {float(sl[0]):.3f}, 60deg beta=1 {float(sl[1]):.3f}, 180deg {float(slP):.3f}")
    if m == M: best, bestB = pC[L], pB[L]
f = best/(mpc(0, 2)*k); ruth = (Z/(4*E))**2/sh**4; a0 = pc['Bohr radius'][0]
assert abs(abs(f)**2/ruth - 1) < 1e-6
print("f (m=4, L=40) =", c(f), "a0; exact", c(FC/(mpc(0, 2)*k)), "a0")
print(f"dsigma/dOmega = {float(abs(f)**2):.8f} a0^2/sr = {float(abs(f)**2)*a0**2:.4e} m^2/sr")
print(f"Rutherford formula = {float(ruth):.8f} a0^2/sr")
bf = [complex(v) for v in SC[:L+M+1]]
for _ in range(M): bf = D(bf)
Ff = sum((2*l+1)*bf[l]*eval_legendre(l, 0.5) for l in range(L+1))/0.5**M
assert abs(Ff - complex(best)) < 1e-11
print(f"double vs 50 digits, m=4, L=40: |diff F| = {abs(Ff-complex(best)):.1e}")
print("beta=1: F windowed =", c(FB), " F(m=4,L=40) =", c(bestB))
print(f"beta=1: error {float(abs(FB-bestB)):.3e}, dsigma/dOmega = {float(abs(FB/(2*k))**2):.8f} a0^2/sr")

# the reduction fails at small angle and for too many steps
xs2 = mp.cos(mp.radians(2)); T2 = tower(SC[:L+M+1], M)
e2 = [abs(F_exact(xs2) - reduced_sums(T2[m], xs2, m)[L])/abs(F_exact(xs2)) for m in range(M+1)]
assert e2[4] > e2[3] > e2[2] and e2[4] > 10*e2[1]
print(f"theta=2deg, L=40: N sin(theta/2) = {float(41*mp.sin(mp.radians(1))):.3f}")
print("  rel. errors m=0..4:", " ".join(f"{float(v):.3g}" for v in e2))
T10 = tower(SC[:36], 25); e10 = [abs(FC - reduced_sums(T10[m], x0, m)[10]) for m in range(26)]
mb = min(range(26), key=lambda m: e10[m]); assert 0 < mb < 25 and e10[25] > 1e3*e10[mb]
print(f"60deg, L=10: best m = {mb}, error {float(e10[mb]):.2e}; error at m=25 {float(e10[25]):.2e}")

# exceptions: harmonic numbers, Yukawa Born coefficients, alternating coefficients
H = [sum((Fraction(1, j) for j in range(1, l+1)), Fraction(0)) for l in range(12)]
assert D(H) == [-1] + [0]*10 and D([Fraction(1)]*9) == [0]*8
y = mpf(3)/2
Q = [mp.quad(lambda u: mp.legendre(l, u)/(y-u), [-1, 0, 1])/2 for l in range(8)]; dQ = D(Q)
for l in range(7): assert abs(dQ[l] - (1-y)*Q[l] - (1 if l == 0 else 0)) < 1e-25
print(f"Yukawa y = {float(y)}: DQ_5/Q_5 = {float(dQ[5]/Q[5]):.6f}")
alt = [(-1)**l*v for l, v in enumerate(SC[:402])]; r1, r2 = D(alt)[400]/alt[400], D(alt, -1)[400]
assert abs(r1 - 2) < 1e-4 and abs(r2/closed(400, 1) - 1) < 1e-30
print(f"alternating, l=400: |ratio| with 1-x = {float(abs(r1)):.6f}, with 1+x = {float(abs(r2)):.3e}")

# weights of the linear map b -> truncated reduced sum
for deg in (60, 10):
    x = np.cos(np.radians(deg)); norms = []
    for m in range(M+1):
        rows = list(np.eye(L+m+1))
        for _ in range(m): rows = D(rows)
        w = sum((2*l+1)*eval_legendre(l, x)*rows[l] for l in range(L+1))/(1-x)**m
        w0 = np.array([(2*l+1)*eval_legendre(l, x) for l in range(L+m+1)])
        tol = 1e-12*(2/(1-x))**m   # rounding of sums of size 2^m, divided by (1-x)^m
        assert np.max(abs(w - w0)[:L-m+1]) < tol
        if m: assert abs(w - w0)[L-m+1] > 1e3*tol and abs(w[L+m]) > 1e3*tol
        norms.append(np.linalg.norm(w))
    print(f"noise norm |w|, {deg} deg, L=40, m=0..4:", " ".join(f"{v:.3g}" for v in norms))
print("finished without a failed check")
```

It prints:

```
Z = 14, E = 72.0 Eh = 1959.2 eV
k = 12.0000 1/a0, eta = -1.166667, v/c = 0.0876
theta = 60.0 deg, sigma_0 = 0.275126 rad
F exact = +4.087069444+2.252474448i
m=0: |C_m| = 1, |b_0| = 1, |b_40| = 1.0000e+00
  F(L=40) = +11.916454493+9.489921024i, error 1.066e+01, envelope 1.098e+01
  step factor to m+1 at N=41: 3.2388e-03
  slopes: 60deg 0.500, 60deg beta=1 0.500, 180deg 1.000
m=1: |C_m| = 2.72222, |b_0| = 1.51851, |b_40| = 1.6585e-03
  F(L=40) = +4.112167660+2.275479479i, error 3.405e-02, envelope 3.556e-02
  step factor to m+1 at N=41: 5.6183e-03
  slopes: 60deg -1.500, 60deg beta=1 -1.498, 180deg -1.000
m=2: |C_m| = 12.8549, |b_0| = 2.01548, |b_40| = 4.7774e-06
  F(L=40) = +4.087215875+2.252356499i, error 1.880e-04, envelope 1.998e-04
  step factor to m+1 at N=41: 1.2757e-02
  slopes: 60deg -3.499, 60deg beta=1 -3.496, 180deg -3.000
m=3: |C_m| = 137.834, |b_0| = 2.89957, |b_40| = 3.1323e-08
  F(L=40) = +4.087067255+2.252473581i, error 2.354e-06, envelope 2.549e-06
  step factor to m+1 at N=41: 2.4655e-02
  slopes: 60deg -5.498, 60deg beta=1 -5.494, 180deg -5.000
m=4: |C_m| = 2856.22, |b_0| = 4.48, |b_40| = 3.9836e-10
  F(L=40) = +4.087069469+2.252474499i, error 5.692e-08, envelope 6.284e-08
  step factor to m+1 at N=41: 4.1311e-02
  slopes: 60deg -7.498, 60deg beta=1 -7.492, 180deg -7.000
f (m=4, L=40) = +0.093853104-0.170294561i a0; exact +0.093853102-0.170294560i a0
dsigma/dOmega = 0.03780864 a0^2/sr = 1.0587e-22 m^2/sr
Rutherford formula = 0.03780864 a0^2/sr
double vs 50 digits, m=4, L=40: |diff F| = 3.1e-14
beta=1: F windowed = +1.303041988-0.507690245i  F(m=4,L=40) = +1.303042010-0.507690201i
beta=1: error 4.991e-08, dsigma/dOmega = 0.00339526 a0^2/sr
theta=2deg, L=40: N sin(theta/2) = 0.716
  rel. errors m=0..4: 0.811 0.52 1.21 9.26 149
60deg, L=10: best m = 6, error 3.90e-04; error at m=25 2.21e+10
Yukawa y = 1.5: DQ_5/Q_5 = -0.500000
alternating, l=400: |ratio| with 1-x = 1.999983, with 1+x = 1.697e-05
noise norm |w|, 60 deg, L=40, m=0..4: 35.4 35.7 42.4 79.8 242
noise norm |w|, 10 deg, L=40, m=0..4: 79.2 1.15e+03 1.19e+05 1.39e+07 1.69e+09
finished without a failed check
```
